# Two-electron capacitance transient of the negative-U carbon vacancy in 4H-SiC: test program

```python
"""Two-electron capacitance transient of a negative-U double acceptor.

Result under test, for a trap whose second emission is much faster than its first:
    dC(t)/C = -(NT/ND) * (x2^2 - x1^2)/W^2 * exp(-e1*t)
NT, ND : trap and shallow-donor densities;  W : depletion width at reverse bias
x1, x2 : edges of the slab filled by the pulse and emptied afterwards
e1, e2 : emission rates 2- -> 1- and 1- -> 0
ca, cb : electron capture coefficients of the neutral and the 1- state
D1, D2 : depths of the (2-/1-) and (1-/0) levels below the conduction band
Lengths are in cm, energies in eV, potentials in V, times in s.
The parameters are round model values.
"""
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0
from scipy.linalg import expm, solve_banded

T = 300.0
D1, D2 = 0.70, 0.50
ND, NT = 1e15, 1e12
eps_r = 10.0
V_rev, V_pulse = 10.0, 1.0
eps = eps_r * epsilon_0 / 100.0      # F/cm
vt = kB * T / q


def parameters(temp):
    """Capture coefficients, band density of states and emission rates."""
    ca = cb = 1e-8 * np.sqrt(temp / 300.0)
    NC = 1e19 * (temp / 300.0)**1.5
    kt = kB * temp / q
    e1 = 2.0 * cb * NC * np.exp(-D1 / kt)
    e2 = 0.5 * ca * NC * np.exp(-D2 / kt)
    return ca, cb, NC, e1, e2


def generator(n, ca, cb, e1, e2):
    """Master-equation matrix for the states (0, 1-, 2-)."""
    return np.array([[-ca * n, e2, 0.0],
                     [ca * n, -(e2 + cb * n), e1],
                     [0.0, cb * n, -e1]])


def stationary(n, ca, cb, e1, e2):
    """Stationary occupancies from zero net flow on both transitions."""
    A = np.array([[-ca * n, e2, 0.0], [0.0, cb * n, -e1], [1.0, 1.0, 1.0]])
    return np.linalg.solve(A, np.array([0.0, 0.0, 1.0]))


electrons = np.array([0.0, 1.0, 2.0])
ca, cb, NC, e1, e2 = parameters(T)
r = e2 / e1

# Emission rates against Gibbs weights of the four microstates
for mu in (-0.56, -0.60, -0.63):     # Fermi level relative to the band edge
    micro_N = np.array([0, 1, 1, 2])
    micro_E = np.array([0.0, -D2, -D2, -D1 - D2])
    w = np.exp((mu * micro_N - micro_E) / vt)
    w /= w.sum()
    gibbs = np.array([w[0], w[1] + w[2], w[3]])
    p = stationary(NC * np.exp(mu / vt), ca, cb, e1, e2)
    assert np.allclose(p, gibbs, rtol=1e-8, atol=1e-12)
assert np.isclose(r, ca / (4 * cb) * np.exp((D1 - D2) / vt), rtol=1e-10)


# Retained electrons: closed form against the matrix exponential
def retained(t, a, b):
    return ((2 * b - a) * np.exp(-a * t) - a * np.exp(-b * t)) / (b - a)


def evolve(t, a, b, start):
    return expm(generator(0.0, 0.0, 0.0, a, b) * t) @ start


double = np.array([0.0, 0.0, 1.0])
single = np.array([0.0, 1.0, 0.0])
for a, b in ((e1, e2), (1.0, 0.001), (2.0, 1.0), (1.0, 3.0)):
    for t in np.array([0.01, 0.3, 1.0, 3.0]) / a:
        numeric = electrons @ evolve(t, a, b, double)
        assert abs(numeric - retained(t, a, b)) < 1e-9
for t in (0.2, 1.0, 2.5):
    independent = electrons @ evolve(t, 2.0, 1.0, double)
    assert abs(independent - 2 * np.exp(-t)) < 1e-10
    two_steps = electrons @ evolve(t, 1.0, 0.001, double)
    assert abs(two_steps - np.exp(-t) - np.exp(-0.001 * t)) < 2e-3
    half = electrons @ evolve(t / e2, e1, e2, single)
    assert abs(half - np.exp(-t)) < 1e-9

# Largest transient population of the singly charged state without recapture
scan = np.linspace(0.0, 20.0 / e2, 2001)
mid_scan = max(evolve(t, e1, e2, double)[1] for t in scan)
mid_max = r**(-r / (r - 1))
assert abs(mid_scan / mid_max - 1) < 1e-4
assert mid_max < 1 / r

# Arrhenius slope of the simulated two-electron decay
inverse_kt, log_rate = [], []
for temp in (280.0, 320.0):
    _, _, _, a, b = parameters(temp)
    m1, m2 = (electrons @ evolve(t, a, b, double) for t in (1.0, 2.0))
    inverse_kt.append(q / (kB * temp))
    log_rate.append(np.log(np.log(m1 / m2) / temp**2))
slope = -(log_rate[1] - log_rate[0]) / (inverse_kt[1] - inverse_kt[0])
assert abs(slope - D1) < 1e-3

# Analytic widths, filled slab and capacitance step
D_mean = (D1 + D2) / 2
phi_edge = D_mean - vt * np.log(NC / ND)


def width(potential):
    return np.sqrt(2 * eps * (potential - vt) / (q * ND))


W, W_pulse, lam = width(V_rev), width(V_pulse), width(phi_edge)
x1, x2 = W_pulse - lam, W - lam
F = (x2**2 - x1**2) / W**2
step = -NT / ND * F

# Poisson-Boltzmann solution with frozen trap charge
x = np.linspace(0.0, 5e-4, 1501)
h = x[1] - x[0]
n_bulk = ND - 2 * NT


def poisson(V, m):
    """Band bending on the grid and capacitance per area (F/cm^2)."""
    phi = V * np.clip(1 - x / width(V), 0, None)**2
    s = h**2 * q / eps
    ab = np.ones((3, len(x) - 2))
    for _ in range(200):
        n = n_bulk * np.exp(-phi[1:-1] / vt)
        F_res = phi[:-2] - 2 * phi[1:-1] + phi[2:] - s * (ND - m[1:-1] - n)
        ab[1] = -2 - s * n / vt
        d = solve_banded((1, 1), ab, -F_res)
        phi[1:-1] = np.maximum(phi[1:-1] + d, -0.01)
        if np.max(np.abs(d)) < 1e-8:
            break
    assert np.max(np.abs(d)) < 1e-8
    ab[1] = -2 - s * n_bulk * np.exp(-phi[1:-1] / vt) / vt
    rhs = np.zeros(len(x) - 2)
    rhs[0] = -1.0
    u = solve_banded((1, 1), ab, rhs)
    return phi, eps * (1 - u[0]) / h


filled = np.full(len(x), 2 * NT)
phi_rev, C_rev = poisson(V_rev, filled)
phi_pul, C_pul = poisson(V_pulse, filled)
assert abs(C_rev * W / eps - 1) < 0.005
assert abs(C_pul * W_pulse / eps - 1) < 0.005

n_rev = n_bulk * np.exp(-phi_rev / vt)
n_pul = n_bulk * np.exp(-phi_pul / vt)
p_start = np.array([stationary(n, ca, cb, e1, e2) for n in n_pul])
p_end = np.array([stationary(n, ca, cb, e1, e2) for n in n_rev])

# The mean (2-/0) level fixes the edge of the emptied region
x2_sim = np.interp(1.0, p_end @ electrons, x)
x1_sim = np.interp(1.0, p_start @ electrons, x)
assert abs(x2_sim - x2) < 0.02e-4
assert abs(x1_sim - x1) < 0.02e-4

# Complete transient, with retrapping at every depth
C_end = poisson(V_rev, NT * (p_end @ electrons))[1]
matrices = [generator(n, ca, cb, e1, e2) for n in n_rev]
reduced_times = (0.0, 0.5, 1.0, 2.0)
signal = []
for tau in reduced_times:
    if tau == 0.0:
        p_t = p_start
    else:
        p_t = np.array([expm(M * tau / e1) @ p0
                        for M, p0 in zip(matrices, p_start)])
    signal.append(poisson(V_rev, NT * (p_t @ electrons))[1] / C_end - 1)
signal = np.array(signal)
assert abs(signal[0] / step - 1) < 0.02
shape = signal / signal[0]
assert np.max(np.abs(shape - np.exp(-np.array(reduced_times)))) < 0.02

# Density from the one-electron formula, with F still taken from the mean (2-/0) level
N_apparent = -2 * ND * signal[0] / F
assert abs(N_apparent / (2 * NT) - 1) < 0.02
U_needed = vt * np.log(100 * 4 * cb / ca)

print(f"Temperature: {T:.0f} K;  kT = {vt:.5f} eV")
print(f"Level depth (2-/1-): {D1:.2f} eV")
print(f"Level depth (1-/0): {D2:.2f} eV")
print(f"U: {D2 - D1:.2f} eV;  mean (2-/0) depth: {D_mean:.2f} eV")
print(f"Capture coefficients ca, cb: {ca:.1e}, {cb:.1e} cm^3/s")
print(f"Band density of states NC: {NC:.1e} cm^-3")
print(f"Donor density ND: {ND:.1e} cm^-3")
print(f"Trap density NT: {NT:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Band bending, reverse and pulse: {V_rev:.1f}, {V_pulse:.1f} V")
print(f"First emission rate e1: {e1:.4f} s^-1")
print(f"Second emission rate e2: {e2:.2f} s^-1")
print(f"Time constant 1/e1: {1 / e1:.3f} s")
print(f"Mean delay 1/e2: {1000 / e2:.3f} ms")
print(f"Rate ratio r = e2/e1: {r:.1f}")
print(f"Largest 1- fraction during decay without recapture: {mid_max:.5f}")
print(f"|U| needed for r = 100: {U_needed:.3f} eV")
print(f"Arrhenius slope of simulated decay: {slope:.4f} eV")
print(f"Band bending at filled edge: {phi_edge:.4f} V")
print(f"Depletion width W: {W * 1e4:.3f} um")
print(f"Pulse depletion width: {W_pulse * 1e4:.3f} um")
print(f"Edge distance lambda: {lam * 1e4:.3f} um")
print(f"x1, formula and simulation: {x1*1e4:.3f}, {x1_sim*1e4:.3f} um")
print(f"x2, formula and simulation: {x2*1e4:.3f}, {x2_sim*1e4:.3f} um")
print(f"Slab factor (x2^2-x1^2)/W^2: {F:.4f}")
print(f"Capacitance eps/W: {eps / W * 1e9:.4f} nF/cm^2")
print(f"Initial dC/C, two-electron formula: {step:.4e}")
print(f"Initial dC/C, one-electron formula: {step / 2:.4e}")
print(f"Initial dC/C, full simulation: {signal[0]:.4e}")
print(f"Initial dC, formula: {step * eps / W * 1e12:.4f} pF/cm^2")
for tau, value in zip(reduced_times[1:], shape[1:]):
    print(f"Signal fraction at e1*t = {tau:.1f}: simulation {value:.4f},"
          f" exponential {np.exp(-tau):.4f}")
print(f"Apparent one-electron density at the same F: {N_apparent:.4e} cm^-3")
print(f"Apparent density / NT: {N_apparent / NT:.4f}")
print("PASS")
```

It prints:

```
Temperature: 300 K;  kT = 0.02585 eV
Level depth (2-/1-): 0.70 eV
Level depth (1-/0): 0.50 eV
U: -0.20 eV;  mean (2-/0) depth: 0.60 eV
Capture coefficients ca, cb: 1.0e-08, 1.0e-08 cm^3/s
Band density of states NC: 1.0e+19 cm^-3
Donor density ND: 1.0e+15 cm^-3
Trap density NT: 1.0e+12 cm^-3
Relative permittivity: 10.0
Band bending, reverse and pulse: 10.0, 1.0 V
First emission rate e1: 0.3480 s^-1
Second emission rate e2: 199.22 s^-1
Time constant 1/e1: 2.874 s
Mean delay 1/e2: 5.019 ms
Rate ratio r = e2/e1: 572.5
Largest 1- fraction during decay without recapture: 0.00173
|U| needed for r = 100: 0.155 eV
Arrhenius slope of simulated decay: 0.7000 eV
Band bending at filled edge: 0.3619 V
Depletion width W: 3.320 um
Pulse depletion width: 1.038 um
Edge distance lambda: 0.609 um
x1, formula and simulation: 0.428, 0.429 um
x2, formula and simulation: 2.711, 2.714 um
Slab factor (x2^2-x1^2)/W^2: 0.6500
Capacitance eps/W: 2.6667 nF/cm^2
Initial dC/C, two-electron formula: -6.4996e-04
Initial dC/C, one-electron formula: -3.2498e-04
Initial dC/C, full simulation: -6.5168e-04
Initial dC, formula: -1.7332 pF/cm^2
Signal fraction at e1*t = 0.5: simulation 0.6031, exponential 0.6065
Signal fraction at e1*t = 1.0: simulation 0.3648, exponential 0.3679
Signal fraction at e1*t = 2.0: simulation 0.1337, exponential 0.1353
Apparent one-electron density at the same F: 2.0053e+12 cm^-3
Apparent density / NT: 2.0053
PASS
```
